# Why the inverse of a passive local permittivity obeys Kramers-Kronig relations: verification in Python

```python
"""
Result under test: a causal, passive, local relative permittivity eps(w) obeys
Im[w*eps(w)] >= Im w for Im w > 0. It therefore has no zeros there, and
1/eps obeys Kramers-Kronig (KK) relations.
Convention: fields vary as exp(-i*w*t). Frequencies are photon energies in eV,
times in the equations of motion are in hbar/eV, and eps0 = 1 in them.
Model: eps = 1 + electronic oscillator + phonon oscillator + i*leak/w,
where leak = hbar*sigma/eps0 and sigma is the dc conductivity.
Material inputs are rough values in the regime of a hafnium dioxide film.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp

hbar_eVs = const.hbar / const.e
kB_eV = const.k / const.e

# Rough inputs
step_el, w_el, g_el = 3.0, 10.0, 1.0          # strength, eV, eV
step_ph, w_ph, g_ph = 16.0, 0.030, 0.004      # strength, eV, eV
sigma_S_cm = 1e-14
thickness_nm, voltage_V, temperature = 10.0, 0.010, 300.0
leak = hbar_eVs * sigma_S_cm * 100 / const.epsilon_0
eps_inf = 1 + step_el
eps_s = eps_inf + step_ph
f_el, f_ph = step_el * w_el**2, step_ph * w_ph**2


def chi(w, s=leak):
    return (f_el / (w_el**2 - w**2 - 1j * g_el * w)
            + f_ph / (w_ph**2 - w**2 - 1j * g_ph * w) + 1j * s / w)


def eps(w, s=leak):
    return 1 + chi(w, s)


def inv_eps(w, s=leak):
    return 1 / eps(w, s)


# Principal values: a logarithmic grid placed symmetrically about the pole
H = 0.005
U = (np.arange(-12000, 12000) + 0.5) * H


def real_from_imag(f, w):
    return 1 - 2 / np.pi * H * np.sum(f(w * np.exp(U)).imag / np.expm1(-2 * U))


def imag_from_real(f, w):
    return -H / np.pi * np.sum((f(w * np.exp(U)).real - 1) / np.sinh(U))


# All zeros of eps, as roots of its numerator polynomial
mp.mp.dps = 40


def zeros_of_eps(s):
    d_el = np.array([-1, -1j * g_el, w_el**2])
    d_ph = np.array([-1, -1j * g_ph, w_ph**2])
    bound = np.polymul([1, 0], f_el * d_ph + f_ph * d_el)
    top = np.polyadd(np.polymul([1, 1j * s], np.polymul(d_el, d_ph)), bound)
    roots = mp.polyroots([mp.mpc(complex(c)) for c in top],
                         maxsteps=500, extraprec=200)
    return sorted([complex(r) for r in roots], key=abs)


zeros = zeros_of_eps(leak)
assert len(zeros) == 5 and all(z.imag < 0 for z in zeros)
kappa = -zeros[0].imag
assert abs(kappa * eps_s / leak - 1) < 1e-9
tau = hbar_eVs / kappa
zero_ph = max(zeros[1:3], key=lambda z: z.real)
zero_el = max(zeros[3:5], key=lambda z: z.real)

# The bound at scattered points of the upper half plane
rng = np.random.default_rng(1)
points = 10**rng.uniform(-20, 3, 20000) * np.exp(
    1j * np.pi * rng.uniform(0.001, 0.999, 20000))
assert np.all((points * chi(points)).imag > 0)
assert np.all(abs(eps(points)) >= points.imag / abs(points))

# Work done by a growing field, from the equations of motion
w_grow = 0.1 + 0.1j


def motion(t, y):
    field = np.exp(-1j * w_grow * t)
    p_el, v_el, p_ph, v_ph = y[:4]
    current = v_el + v_ph + leak * field
    return [v_el, f_el * field - g_el * v_el - w_el**2 * p_el,
            v_ph, f_ph * field - g_ph * v_ph - w_ph**2 * p_ph,
            (np.conj(field) * current).real, field.real * current.real]


run = solve_ivp(motion, (-180, 0), np.zeros(6, complex), method="DOP853",
                rtol=1e-9, atol=1e-12)
assert run.success
work_both = run.y[4, -1].real
work_formula = (w_grow * chi(w_grow)).imag / (2 * w_grow.imag)
assert abs(work_both / work_formula - 1) < 1e-5
# the allowance covers the absolute error of the time integration
assert run.y[5].real.min() > -1e-9 and run.y[5, -1].real > 0

# Positive average over the loss spectrum
x = np.exp(np.arange(-60, 20, H))
for w in (w_grow, 0.03 + 0.01j, 5 + 2j, 1e-17j):
    average = w.imag / np.pi * H * np.sum(
        x**2 * eps(x).imag * (1 / abs(x - w)**2 + 1 / abs(x + w)**2))
    assert abs(average / (w * chi(w)).imag - 1) < 1e-6
    if w == w_grow:
        average_grow = average

# KK relations of the inverse, both directions
kk_rows = []
for w in (kappa, zero_ph.real, 5.0):
    direct = inv_eps(w)
    rebuilt = real_from_imag(inv_eps, w) + 1j * imag_from_real(inv_eps, w)
    assert abs(direct - rebuilt) < 1e-8
    kk_rows.append((w, direct, rebuilt))
# eps itself needs its conduction pole added
missing = eps(kappa).imag - imag_from_real(eps, kappa)
assert abs(missing / (leak / kappa) - 1) < 1e-6

# Static sum rule and its shares
density = -2 / np.pi * H * inv_eps(x).imag
assert np.all(density > 0)
total = density.sum()
share_leak = density[x < 1e-9].sum()
share_ph = density[(x >= 1e-9) & (x < 0.7)].sum()
share_el = density[x >= 0.7].sum()
assert abs(total - 1) < 1e-7
# overlapping tails of the three peaks limit the split to about 0.001
ideal = (1 / eps_s, 1 / eps_inf - 1 / eps_s, 1 - 1 / eps_inf)
for share, expected in zip((share_leak, share_ph, share_el), ideal):
    assert abs(share - expected) < 2e-3

# Failure 1: negative differential conductivity, causal but not passive
bad_zeros = zeros_of_eps(-leak)
assert sum(z.imag > 0 for z in bad_zeros) == 1
growth = max(z.imag for z in bad_zeros)


def inv_active(w):
    return inv_eps(w, -leak)


for w in (growth, 3 * growth):
    gap = inv_active(w).real - real_from_imag(inv_active, w)
    assert abs(gap + 2 * growth**2 / (eps_s * (w**2 + growth**2))) < 1e-8
active_true = inv_active(growth).real
active_kk = real_from_imag(inv_active, growth)

# Failure 2: positive loss and causal inverse, but eps itself not causal
over_s, over_g = 2.0, 0.5


def eps_over(w):
    return 1 / (1 - over_s / (1 - w**2 - 1j * over_g * w))


assert np.all(eps_over(np.linspace(0.01, 20, 4000)).imag > 0)
over_poles = np.roots([1, 1j * over_g, over_s - 1])
over_k = over_poles.imag.max()
assert over_k > 0
over_static = eps_over(0.0).real
over_kk = 1 + 2 / np.pi * H * np.sum(eps_over(x).imag)
over_gap = -2 * over_s / ((2 * over_k + over_g) * over_k)
assert abs(over_static - over_kk - over_gap) < 1e-6

# Sizes of neglected effects
field = voltage_V / (thickness_nm * 1e-9)     # V/m
field_MV_cm = field / 1e8
charge = const.epsilon_0 * eps_s * field * 100  # uC/cm2
lowering = np.sqrt(const.e * field / (np.pi * const.epsilon_0 * eps_inf))
pf_factor = np.exp(lowering / (kB_eV * temperature))
activation, hot = 0.5, 358.0
hot_factor = np.exp(activation / kB_eV * (1 / temperature - 1 / hot))
layer_nm, layer_eps = 1.0, 3.9
eps_stack = (thickness_nm + layer_nm) / (
    thickness_nm / eps_s + layer_nm / layer_eps)
barrier, mass = 1.5, 0.2
decay = np.sqrt(2 * mass * const.m_e * barrier * const.e) / const.hbar
d = thickness_nm * 1e-9
tunnel = const.e**2 / const.h * decay / (2 * np.pi * d) * np.exp(-2 * decay * d)
tunnel_ratio = tunnel / (sigma_S_cm * 100 / d)
breakdown, lattice_nm = 4.0, 0.5

print(f"electronic: strength {step_el:.0f}, {w_el:.0f} eV, width {g_el:.0f} eV")
print(f"phonon: strength {step_ph:.0f}, {w_ph*1e3:.0f} meV, "
      f"width {g_ph*1e3:.0f} meV")
print(f"eps above phonon {eps_inf:.0f}, eps below phonon {eps_s:.0f}")
print(f"conductivity {sigma_S_cm:.0e} S/cm, leak rate {leak:.4e} eV")
print(f"film {thickness_nm:.0f} nm, {voltage_V*1e3:.0f} mV, "
      f"{temperature:.0f} K")
print(f"field {field_MV_cm:.3f} MV/cm, charge {charge:.4f} uC/cm2")
print(f"leakage zero of eps: {zeros[0].imag:.4e} i eV")
print(f"phonon zero: {zero_ph.real*1e3:.3f} {zero_ph.imag*1e3:+.3f} i meV")
print(f"electronic zero: {zero_el.real:.3f} {zero_el.imag:+.3f} i eV")
print(f"fixed-charge decay time: {tau:.1f} s")
print(f"growing field: w = {w_grow.real:.1f} + {w_grow.imag:.1f} i eV")
print(f"eps there: {eps(w_grow).real:.4f} {eps(w_grow).imag:+.4f} i")
print(f"Im(w eps) there: {(w_grow*eps(w_grow)).imag:.5f} eV")
print(f"Im(w chi): formula {(w_grow*chi(w_grow)).imag:.6f} eV")
print(f"Im(w chi): loss average {average_grow:.6f} eV")
print(f"work, both phases, from motion: {work_both:.6f} eps0 E0^2")
print(f"work, both phases, from formula: {work_formula:.6f} eps0 E0^2")
for w, direct, rebuilt in kk_rows:
    print(f"1/eps at {w:.4e} eV: {direct.real:.6f} {direct.imag:+.6f} i")
    print(f"   rebuilt by KK: {rebuilt.real:.6f} {rebuilt.imag:+.6f} i")
print(f"Im eps missed by KK without pole, at leak peak: {missing:.4f}")
print(f"sum rule total: {total:.7f}")
print(f"leakage share (below 1e-9 eV): {share_leak:.4f}")
print(f"phonon share (1e-9 to 0.7 eV): {share_ph:.4f}")
print(f"electronic share (above 0.7 eV): {share_el:.4f}")
print(f"reversed leakage: zero at {growth:+.4e} i eV")
print(f"reversed leakage: growth time {hbar_eVs/growth:.1f} s")
print(f"reversed: Re 1/eps true {active_true:.5f}, by KK {active_kk:.5f}")
print(f"overscreening: strength {over_s:.1f}, width {over_g:.1f}, "
      "resonance 1")
print(f"overscreening: pole of eps at {over_k:+.4f} i (resonance units)")
print(f"overscreening: static eps {over_static:.3f}, by KK {over_kk:.3f}")
print(f"trap barrier lowering in unbounded material, not reachable in this film: {lowering*1e3:.1f} meV")
print(f"leakage factor from it, unbounded material only: {pf_factor:.2f}")
print(f"leakage factor at {hot:.0f} K, activation {activation:.1f} eV: "
      f"{hot_factor:.1f}")
print(f"with {layer_nm:.0f} nm layer of eps {layer_eps:.1f}: "
      f"stack eps {eps_stack:.2f}")
print(f"tunnel barrier {barrier:.1f} eV, mass {mass:.1f} m_e")
print(f"tunnel / ohmic conductance, without transmission prefactor or thermal spread, exponentially sensitive to barrier and mass: {tunnel_ratio:.1e}")
print(f"field / rough breakdown field of {breakdown:.0f} MV/cm: "
      f"{field_MV_cm/breakdown:.4f}")
print(f"lattice spacing {lattice_nm:.1f} nm / thickness: "
      f"{lattice_nm/thickness_nm:.3f}")
print(f"false in-gap Im eps at 2 eV: {eps(2.0).imag:.4f}")
print("every check passed")
```

It prints:

```
electronic: strength 3, 10 eV, width 1 eV
phonon: strength 16, 30 meV, width 4 meV
eps above phonon 4, eps below phonon 20
conductivity 1e-14 S/cm, leak rate 7.4339e-17 eV
film 10 nm, 10 mV, 300 K
field 0.010 MV/cm, charge 0.0177 uC/cm2
leakage zero of eps: -3.7170e-18 i eV
phonon zero: 67.051 -2.013 i meV
electronic zero: 19.994 -0.500 i eV
fixed-charge decay time: 177.1 s
growing field: w = 0.1 + 0.1 i eV
eps there: 4.0418 +0.7066 i
Im(w eps) there: 0.47484 eV
Im(w chi): formula 0.374842 eV
Im(w chi): loss average 0.374842 eV
work, both phases, from motion: 1.874210 eps0 E0^2
work, both phases, from formula: 1.874210 eps0 E0^2
1/eps at 3.7170e-18 eV: 0.025000 -0.025000 i
   rebuilt by KK: 0.025000 -0.025000 i
1/eps at 6.7051e-02 eV: 0.196610 -3.332259 i
   rebuilt by KK: 0.196610 -3.332259 i
1/eps at 5.0000e+00 eV: 0.200165 -0.010667 i
   rebuilt by KK: 0.200165 -0.010667 i
Im eps missed by KK without pole, at leak peak: 20.0000
sum rule total: 1.0000000
leakage share (below 1e-9 eV): 0.0500
phonon share (1e-9 to 0.7 eV): 0.2008
electronic share (above 0.7 eV): 0.7492
reversed leakage: zero at +3.7170e-18 i eV
reversed leakage: growth time 177.1 s
reversed: Re 1/eps true 0.02500, by KK 0.07500
overscreening: strength 2.0, width 0.5, resonance 1
overscreening: pole of eps at +0.7808 i (resonance units)
overscreening: static eps -1.000, by KK 1.485
trap barrier lowering in unbounded material, not reachable in this film: 37.9 meV
leakage factor from it, unbounded material only: 4.34
leakage factor at 358 K, activation 0.5 eV: 23.0
with 1 nm layer of eps 3.9: stack eps 14.54
tunnel barrier 1.5 eV, mass 0.2 m_e
tunnel / ohmic conductance, without transmission prefactor or thermal spread, exponentially sensitive to barrier and mass: 7.3e-09
field / rough breakdown field of 4 MV/cm: 0.0025
lattice spacing 0.5 nm / thickness: 0.050
false in-gap Im eps at 2 eV: 0.0651
every check passed
```
